# Diffuse-mismatch transmission between Debye media in two and three dimensions: a numerical check

```python
"""Diffuse-mismatch transmission between two single-velocity Debye media.
Result under test: alpha12 = 1/(1 + (c2/c1)**(d-1)) below both cutoffs,
so c2 = 2 c1 gives 1/3 for d = 2 and 1/5 for d = 3.
c1, c2: sound speeds; d: dimension; alpha12: transmitted fraction of the
energy flux incident from medium 1 at one frequency; equal branch numbers.
H1, H2: incident heat flux per kelvin; G: interface conductance."""
import numpy as np
from scipy.constants import hbar, k as kB
from scipy.integrate import quad


def dmm(ratio, d):
    return 1.0 / (1.0 + ratio ** (d - 1))


NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)


def integrate(f, a, b):
    x = 0.5 * (b - a) * NODES + 0.5 * (b + a)
    return 0.5 * (b - a) * np.sum(WEIGHTS * f(x))


# Incident flux as an explicit sum of normal velocities over a k lattice
def lattice_flux(d, k_low, k_high, speed):
    n = int(np.ceil(k_high))
    kx = np.arange(n) + 0.5
    kt = np.arange(-n, n) + 0.5
    grids = np.meshgrid(kx, *([kt] * (d - 1)), indexing="ij", sparse=True)
    k = np.sqrt(sum(g ** 2 for g in grids))
    inside = (k >= k_low) & (k < k_high)
    return np.sum(np.where(inside, speed(k) * grids[0] / k, 0.0))


lattice_alpha = {}
for d, top in ((2, 600.0), (3, 80.0)):
    low = 0.7 * top
    flux1 = lattice_flux(d, low, top, lambda k: 1.0)
    # continuum: 2*omega/c for d=2, pi*omega^2/c^2 for d=3 (unit k cells)
    expected = top**2 - low**2 if d == 2 else np.pi * (top**3 - low**3) / 3
    assert abs(flux1 / expected - 1) < 0.01
    for ratio in (2.0, 3.0):
        flux2 = lattice_flux(d, low / ratio, top / ratio, lambda k: ratio)
        value = flux2 / (flux1 + flux2)
        assert abs(value - dmm(ratio, d)) < 0.004
        if ratio == 2.0:
            lattice_alpha[d] = value

# With a bent dispersion the flux per frequency is still set by k^2
edge = 90.0
bent_sum = lattice_flux(3, 40.0, 75.0, lambda k: np.pi / (2 * edge)
                        * np.cos(np.pi * k / (2 * edge)))
bent_int = integrate(lambda w: np.pi * (2 * edge / np.pi * np.arcsin(w))**2,
                     np.sin(np.pi * 40 / (2 * edge)),
                     np.sin(np.pi * 75 / (2 * edge)))
assert abs(bent_sum / bent_int - 1) < 0.01


# Memory-free elastic scattering: random unitary matrix on counted channels
def channel_count(d, radius):
    n = np.arange(-int(radius) - 1, int(radius) + 2)
    if d == 2:
        return int(np.sum(np.abs(n) <= radius))
    return int(np.sum(n[:, None]**2 + n[None, :]**2 <= radius**2))


rng = np.random.default_rng(7)
random_alpha, channels = {}, {}
for d, radius in ((2, 150.25), (3, 12.0)):
    n1, n2 = channel_count(d, radius), channel_count(d, radius / 2)
    size = n1 + n2
    gauss = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    q_mat, r_mat = np.linalg.qr(gauss)
    phases = np.diag(r_mat) / np.abs(np.diag(r_mat))
    s_mat = q_mat * phases
    random_alpha[d] = np.sum(np.abs(s_mat[n1:, :n1])**2) / n1
    channels[d] = (n1, n2)
    # finite channel counts differ slightly from segment or disc areas
    assert abs(random_alpha[d] - dmm(2.0, d)) < 0.01


# Specular transmission of scalar shear-type waves, flux averaged
def specular(d, ca, cb, rho_a, rho_b):
    limit = np.arcsin(min(1.0, ca / cb))

    def integrand(theta):
        cos_a = np.cos(theta)
        cos_b = np.sqrt(max(0.0, 1 - (np.sin(theta) * cb / ca)**2))
        za, zb = rho_a * ca * cos_a, rho_b * cb * cos_b
        weight = cos_a if d == 2 else 2 * np.sin(theta) * cos_a
        return weight * 4 * za * zb / (za + zb)**2
    return quad(integrand, 0, limit, limit=200)[0]


# Worked example: rough regime of aluminium (1) on silicon (2)
c1, c2 = 3200.0, 6400.0
cells1, cells2 = 6.0e28, 2.5e28
rho1, rho2 = 2700.0, 2330.0
branches = 3
alpha2d, alpha3d = dmm(c2 / c1, 2), dmm(c2 / c1, 3)
kd1, kd2 = (6 * np.pi**2 * cells1)**(1/3), (6 * np.pi**2 * cells2)**(1/3)
w1, w2 = c1 * kd1, c2 * kd2
assert w2 > w1

spec12, bound = {}, {}
for d in (2, 3):
    spec12[d] = specular(d, c1, c2, rho1, rho2)
    back = specular(d, c2, c1, rho2, rho1)
    assert abs(back / spec12[d] - (c2 / c1)**(d - 1)) < 1e-5
    critical = np.arcsin(c1 / c2)
    bound[d] = quad(lambda t: np.cos(t) if d == 2
                    else 2 * np.sin(t) * np.cos(t), 0, critical)[0]
    assert spec12[d] < bound[d] and dmm(2.0, d) < bound[d]


def mode_heat(w, temp):
    half = hbar * w / (2 * kB * temp)
    return kB * (half / np.sinh(half))**2


def spectral_h(w, c, temp):
    return branches * w**2 / (8 * np.pi**2 * c**2) * mode_heat(w, temp)


def conductances(temp):
    h1 = integrate(lambda w: spectral_h(w, c1, temp), 0, w1)
    h2_low = integrate(lambda w: spectral_h(w, c2, temp), 0, w1)
    h2_high = integrate(lambda w: spectral_h(w, c2, temp), w1, w2)
    h2 = h2_low + h2_high
    g = alpha3d * h1
    g_local = g / (1 - 0.5 * (g / h1 + g / h2))
    # spectral balance with two different incoming temperatures
    t_in1, t_in2 = 1.0, 0.3
    a12, a21 = alpha3d, 1 - alpha3d
    out1 = (1 - a12) * h1 * t_in1 + a21 * h2_low * t_in2
    out2 = a12 * h1 * t_in1 + (1 - a21) * h2_low * t_in2 + h2_high * t_in2
    local1 = (h1 * t_in1 + out1) / (2 * h1)
    local2 = (h2 * t_in2 + out2) / (2 * h2)
    heat = h1 * t_in1 - out1
    assert abs(heat / (local1 - local2) / g_local - 1) < 1e-9
    return h1, h2, g, g_local, h2_high / h2


def energy(temp):
    return integrate(lambda w: branches * w**2 / (2 * np.pi**2 * c1**3)
                     * hbar * w / np.expm1(hbar * w / (kB * temp)), 0, w1)


H1, H2, G300, G300_local, high_share = conductances(300.0)
H1_cold, H2_cold, G20, G20_local, high_cold = conductances(20.0)
heat_capacity = (energy(300.5) - energy(299.5)) / 1.0
assert abs(heat_capacity * c1 / 4 / H1 - 1) < 1e-5
G20_law = (alpha3d * branches * np.pi**2 * kB**4 * 20.0**3
           / (30 * hbar**3 * c1**2))
assert abs(G20 / G20_law - 1) < 1e-3

# Neglected effects, with rough inputs
long1, trans1, long2, trans2 = 6400.0, 3100.0, 8400.0, 5800.0
sum1 = long1**-2 + 2 * trans1**-2
sum2 = long2**-2 + 2 * trans2**-2
alpha_split = sum2 / (sum1 + sum2)
wm1, wm2 = 2 * w1 / np.pi, 2 * w2 / np.pi
assert wm2 > wm1


def bent_k(w, kd, wm):
    return 2 * kd / np.pi * np.arcsin(w / wm)


def bent_alpha(w):
    ka, kb = bent_k(w, kd1, wm1), bent_k(w, kd2, wm2)
    return kb**2 / (ka**2 + kb**2)


assert abs(bent_alpha(1e-3 * wm1) - alpha3d) < 1e-5
G_bent = integrate(lambda w: branches * bent_k(w, kd1, wm1)**2
                   / (8 * np.pi**2) * bent_alpha(w) * mode_heat(w, 300.0),
                   0, wm1)
alpha_inelastic = H2 / (H1 + H2)
G_inelastic = alpha_inelastic * H1
coupling, kappa_lattice = 2.5e17, 6.0
h_electron = np.sqrt(coupling * kappa_lattice)
G_series = 1 / (1 / G300_local + 1 / h_electron)


# Thickness at which the first standing mode across a continuum film with
# free faces costs 5 kB T. The Debye cutoff is ignored, so this does not decide
# whether motion is planar in a film of a few atomic layers.
def planar_thickness(temp):
    return np.pi * hbar * c1 / (5 * kB * temp)


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


MW = "MW/(m^2 K)"
show("speed c1 (rough, Al regime)", c1, "m/s", ".0f")
show("speed c2 (rough, Si regime)", c2, "m/s", ".0f")
show("cell density 1 (rough)", cells1, "m^-3", ".2e")
show("cell density 2 (rough)", cells2, "m^-3", ".2e")
show("branches per medium", branches, "", "d")
show("Debye cutoff 1", w1 / (2e12 * np.pi), "THz", ".2f")
show("Debye cutoff 2", w2 / (2e12 * np.pi), "THz", ".2f")
for d, value in ((2, alpha2d), (3, alpha3d)):
    show(f"d={d} transmission 1 to 2, formula", value)
    show(f"d={d} transmission, k-lattice sum", lattice_alpha[d])
    print(f"d={d} channels N1, N2: {channels[d][0]}, {channels[d][1]}")
    show(f"d={d} transmission, random unitary", random_alpha[d])
    show(f"d={d} critical-angle bound", bound[d])
    show(f"d={d} specular shear-type transmission", spec12[d])
print(f"mass densities for specular case (rough): {rho1:.0f}, {rho2:.0f} kg/m^3")
show("heat capacity C1 at 300 K", heat_capacity / 1e6, "MJ/(m^3 K)", ".3f")
show("incident H1 at 300 K", H1 / 1e6, MW, ".1f")
show("incident H2 at 300 K", H2 / 1e6, MW, ".1f")
show("G at 300 K, incoming temperatures", G300 / 1e6, MW, ".1f")
show("G at 300 K if 1/3 were used", alpha2d * H1 / 1e6, MW, ".1f")
show("overestimate factor from using 1/3", alpha2d / alpha3d)
show("G at 300 K, local temperatures", G300_local / 1e6, MW, ".1f")
show("local/incoming ratio at 300 K", G300_local / G300, "", ".3f")
show("G at 20 K, incoming temperatures", G20 / 1e6, MW, ".3f")
show("G at 20 K, T^3 law", G20_law / 1e6, MW, ".3f")
show("local/incoming ratio at 20 K", G20_local / G20, "", ".3f")
show("film thickness for first mode at five kB T, no cutoff, at 300 K", planar_thickness(300.) * 1e9, "nm", ".3f")
show("film thickness for first mode at five kB T, no cutoff, at 1 K", planar_thickness(1.) * 1e9, "nm", ".1f")
print(f"split speeds L1,T1,L2,T2 (rough): {long1:.0f}, {trans1:.0f}, "
      f"{long2:.0f}, {trans2:.0f} m/s")
show("d=3 transmission with split speeds, below all branch cutoffs", alpha_split)
show("bent dispersion: top frequency of 1", wm1 / (2e12 * np.pi), "THz", ".2f")
show("bent dispersion: transmission at that top", bent_alpha(wm1))
show("bent dispersion: G at 300 K, incoming temps", G_bent / 1e6, MW, ".1f")
show("share of H2 above cutoff 1 at 300 K", high_share)
show("fully inelastic transmission at 300 K", alpha_inelastic)
show("fully inelastic G at 300 K, incoming temps", G_inelastic / 1e6, MW, ".1f")
show("electron-phonon coupling g (rough)", coupling, "W/(m^3 K)", ".1e")
show("metal lattice conductivity (rough)", kappa_lattice, "W/(m K)", ".1f")
show("electron-phonon conductance", h_electron / 1e6, MW, ".0f")
show("local-temperature G in series with it", G_series / 1e6, MW, ".1f")
print("success")
```

Output:

```
speed c1 (rough, Al regime): 3200 m/s
speed c2 (rough, Si regime): 6400 m/s
cell density 1 (rough): 6.00e+28 m^-3
cell density 2 (rough): 2.50e+28 m^-3
branches per medium: 3
Debye cutoff 1: 7.77 THz
Debye cutoff 2: 11.61 THz
d=2 transmission 1 to 2, formula: 0.3333
d=2 transmission, k-lattice sum: 0.3334
d=2 channels N1, N2: 301, 151
d=2 transmission, random unitary: 0.3329
d=2 critical-angle bound: 0.5000
d=2 specular shear-type transmission: 0.4745
d=3 transmission 1 to 2, formula: 0.2000
d=3 transmission, k-lattice sum: 0.2000
d=3 channels N1, N2: 441, 113
d=3 transmission, random unitary: 0.2046
d=3 critical-angle bound: 0.2500
d=3 specular shear-type transmission: 0.2381
mass densities for specular case (rough): 2700, 2330 kg/m^3
heat capacity C1 at 300 K: 2.303 MJ/(m^3 K)
incident H1 at 300 K: 1842.6 MW/(m^2 K)
incident H2 at 300 K: 1402.9 MW/(m^2 K)
G at 300 K, incoming temperatures: 368.5 MW/(m^2 K)
G at 300 K if 1/3 were used: 614.2 MW/(m^2 K)
overestimate factor from using 1/3: 1.6667
G at 300 K, local temperatures: 479.4 MW/(m^2 K)
local/incoming ratio at 300 K: 1.301
G at 20 K, incoming temperatures: 4.778 MW/(m^2 K)
G at 20 K, T^3 law: 4.778 MW/(m^2 K)
local/incoming ratio at 20 K: 2.000
film thickness for first mode at five kB T, no cutoff, at 300 K: 0.051 nm
film thickness for first mode at five kB T, no cutoff, at 1 K: 15.4 nm
split speeds L1,T1,L2,T2 (rough): 6400, 3100, 8400, 5800 m/s
d=3 transmission with split speeds, below all branch cutoffs: 0.2405
bent dispersion: top frequency of 1: 4.95 THz
bent dispersion: transmission at that top: 0.1084
bent dispersion: G at 300 K, incoming temps: 114.7 MW/(m^2 K)
share of H2 above cutoff 1 at 300 K: 0.6716
fully inelastic transmission at 300 K: 0.4323
fully inelastic G at 300 K, incoming temps: 796.5 MW/(m^2 K)
electron-phonon coupling g (rough): 2.5e+17 W/(m^3 K)
metal lattice conductivity (rough): 6.0 W/(m K)
electron-phonon conductance: 1225 MW/(m^2 K)
local-temperature G in series with it: 344.6 MW/(m^2 K)
success
```
